\section*{Zero-Current Elimination of the Electric Field from Coupled Ionic Fluxes}

\section{Ionic diffusion without electric current}

\subsection{The form fixed by invariance}

Let $n$ charged species have charge numbers $z_i$, collected in a nonzero column vector $z$, and let $g_i=d\mu_i/dx$ be the gradients of their chemical potentials per particle. In linear transport the fluxes respond to $g$ through a mobility matrix $L$. An electric field pushes species $i$ in proportion to $z_i$, so whatever its strength it adds a flux along the single direction $Lz$. If the field is itself a linear function of $g$, eliminating it must give a matrix of the form
\begin{equation}
L'=L-(Lz)\,w^{T},
\label{eq:form}
\end{equation}
with some vector $w$ still to be found. The correction has rank one at most.

The division of the electrochemical potential into a chemical and an electrical part is a convention. Replacing $g$ by $g+cz$ and lowering the electrical force by the same $cz$ changes nothing physical. Hence $L'z=Lz\,(1-w^{T}z)=0$, and if $Lz\neq0$ then $w^{T}z=1$. If $L$ and $L'$ are both symmetric, $w$ must also be parallel to $Lz$, and the two conditions together give $w=Lz/(z^{T}Lz)$. This agrees with dimensions: $w$ is of degree zero in $L$, so $L'$ keeps the units of $L$, and $L'$ does not change when all charge numbers are multiplied by a common factor. The argument assumed that $L'$ is symmetric. The derivation below obtains the same $w$ from the condition of zero current, so that symmetry becomes a result.

\subsection{Flux law and elimination}

The system is isothermal and one-dimensional, and fluxes are measured relative to the crystal lattice. The force on species $i$ is the gradient of its electrochemical potential $\mu_i+z_ie\varphi$, where $e>0$ is the elementary charge and $\varphi$ the electric potential. With $f=e\,d\varphi/dx$,
\begin{equation}
J=-LX,\qquad X=g+zf .
\label{eq:flux}
\end{equation}
Three properties of $L$ are assumed. It is real and symmetric, which is Onsager reciprocity without a magnetic field. It is positive semidefinite, because the power dissipated per volume, $-J^{T}X=X^{T}LX$, cannot be negative. Finally,
\begin{equation}
s=z^{T}Lz>0 ,
\label{eq:s}
\end{equation}
which says that the material conducts: for $g=0$ the current density is $I=e\,z^{T}J=-esf$, and since $f=-eE$ in a field $E$, the conductivity is $\sigma=e^{2}s$.

Multiply (\ref{eq:flux}) from the left by $z^{T}$ and set the current to zero:
\begin{equation}
0=z^{T}J=-z^{T}Lg-sf
\quad\Longrightarrow\quad
f_0=-\frac{z^{T}Lg}{s}.
\label{eq:f0}
\end{equation}
Inserting $f_0$ into (\ref{eq:flux}) gives
\begin{equation}
J=-Lg+Lz\,\frac{z^{T}Lg}{s}=-L'g,
\qquad
L'=L-\frac{Lz\,z^{T}L}{s}.
\label{eq:Lp}
\end{equation}
Since $L^{T}=L$, the row $z^{T}L$ is the transpose of the column $Lz$. The correction is therefore $-vv^{T}$ with $v=Lz/\sqrt{s}$, which is symmetric, and so is $L'$.

The condition $I=0$ holds in an open circuit after a short transient. There the sum of conduction and displacement current vanishes, $I+\epsilon\,dE/dt=0$, where $\epsilon$ is the permittivity. With $E=-f/e$ and $I=-es(f-f_0)$, which follows from (\ref{eq:flux}) and (\ref{eq:f0}),
\begin{equation}
\frac{df}{dt}=\frac{e}{\epsilon}\,I=-\frac{e^{2}s}{\epsilon}\,(f-f_0).
\label{eq:relax}
\end{equation}
The field approaches its zero-current value with the time constant $\epsilon/\sigma$. In two or three dimensions, steady charge conservation requires a current without divergence, which may circulate; $I=0$ at each point is then an additional assumption.

\subsection{Positivity, kernel and rank}

Subtracting a positive semidefinite matrix can destroy positivity, so the sign of $g^{T}L'g$ needs a proof. A symmetric positive semidefinite $L$ can be written as $L=AA^{T}$, for example by scaling its eigenvectors with the square roots of their eigenvalues. Define $a=A^{T}g$ and $b=A^{T}z$. Then $g^{T}Lg=|a|^{2}$, $z^{T}Lg=a\cdot b$ and $s=|b|^{2}>0$, so that
\begin{equation}
g^{T}L'g=|a|^{2}-\frac{(a\cdot b)^{2}}{|b|^{2}} .
\label{eq:ab}
\end{equation}
To see the sign, expand a sum of squares:
\begin{align}
\sum_{i<j}(a_ib_j-a_jb_i)^{2}
&=\tfrac12\sum_{i,j}\left(a_i^{2}b_j^{2}+a_j^{2}b_i^{2}-2a_ib_i\,a_jb_j\right)\nonumber\\
&=|a|^{2}|b|^{2}-(a\cdot b)^{2}.
\label{eq:lagrange}
\end{align}
The factor $\tfrac12$ appears because the double sum counts each pair twice, while the terms with $i=j$ vanish. Dividing by $|b|^{2}$ and comparing with (\ref{eq:ab}),
\begin{equation}
g^{T}L'g=\frac{1}{s}\sum_{i<j}(a_ib_j-a_jb_i)^{2}\ \ge 0 .
\label{eq:psd}
\end{equation}
This proves that $L'$ is positive semidefinite.

If $L'g=0$, the sum in (\ref{eq:psd}) is zero. Since $b\neq0$, this happens only when $a=cb$ for some number $c$. Then $A^{T}(g-cz)=0$, and multiplication by $A$ gives $L(g-cz)=0$. Conversely, if $L(g-cz)=0$, then $L'g=L'(g-cz)+cL'z$. The first term is zero because each term of $L'$ in (\ref{eq:Lp}) has $L$ as its rightmost factor. The second is zero because $L'z=Lz-Lz\,(s/s)=0$. The kernel of $L'$ is thus spanned by $z$ and the kernel of $L$. Since $Lz\ne0$, $z$ is a new direction, and
\begin{equation}
\operatorname{rank}L'=\operatorname{rank}L-1 .
\label{eq:rank}
\end{equation}

The lost direction has a direct meaning. Because $L'(g+cz)=L'g$, the fluxes depend only on combinations $\sum_i\nu_ig_i$ with $\sum_i\nu_iz_i=0$, which are gradients of chemical potentials of neutral components. Single-ion chemical potentials need not be known.

\subsection{The field of least dissipation}

For an arbitrary field $f$ the dissipated power is
\begin{align}
(g+zf)^{T}L(g+zf)
&=g^{T}Lg+2f\,z^{T}Lg+sf^{2}\nonumber\\
&=g^{T}Lg-\frac{(z^{T}Lg)^{2}}{s}+s\left(f+\frac{z^{T}Lg}{s}\right)^{2}\nonumber\\
&=g^{T}L'g+s\,(f-f_0)^{2}.
\label{eq:min}
\end{align}
The second line completes the square, and the third uses (\ref{eq:f0}) and (\ref{eq:Lp}). At fixed $g$, the zero-current field gives the least dissipation, and $g^{T}L'g$ is that minimum. This is a second proof of positivity, since a minimum of nonnegative values is nonnegative. Setting $f=0$ also shows that $g^{T}L'g\le g^{T}Lg$.

\subsection{Two ions}

For $n=2$ the matrix $L'$ can be written out. Its first element is
\begin{align}
L'_{11}&=\frac{L_{11}\left(z_1^{2}L_{11}+2z_1z_2L_{12}+z_2^{2}L_{22}\right)-\left(z_1L_{11}+z_2L_{12}\right)^{2}}{s}\nonumber\\
&=\frac{z_2^{2}\left(L_{11}L_{22}-L_{12}^{2}\right)}{s},
\label{eq:L11}
\end{align}
because the terms in $z_1^{2}$ and $z_1z_2$ cancel. The first row of $L'z=0$ gives $L'_{12}=-z_1L'_{11}/z_2$, and the second row, with $L'_{21}=L'_{12}$, gives $L'_{22}=-z_1L'_{12}/z_2$. Therefore
\begin{equation}
L'=\frac{\det L}{s}
\begin{pmatrix} z_2^{2} & -z_1z_2\\ -z_1z_2 & z_1^{2}\end{pmatrix}.
\label{eq:two}
\end{equation}
One coefficient governs both fluxes. For ions of equal sign the off-diagonal element is negative or zero: they must move in opposite directions.

Without cross coupling, $L_{12}=0$, the second diagonal element obeys
\begin{equation}
\frac{1}{L'_{22}}=\frac{1}{L_{22}}+\frac{z_2^{2}}{z_1^{2}}\,\frac{1}{L_{11}},
\label{eq:series}
\end{equation}
a sum of resistances in series, so the ion with the smaller mobility $L_{ii}$, which includes its concentration, controls the pair when the charges are comparable. With $L_{12}=r\sqrt{L_{11}L_{22}}$ and $L_{11}\gg L_{22}$ at fixed $r$, (\ref{eq:two}) gives $L'_{22}\to(1-r^{2})L_{22}$. Strong coupling to a fast ion then slows the pair, whatever the sign of $r$.

\subsection{Where the assumptions matter}

If $s=0$, then $|A^{T}z|^{2}=0$, hence $Lz=0$. The current $-e\,z^{T}L(g+zf)$ vanishes for every $g$ and $f$. The field is undetermined, but it moves no ion, and $J=-Lg$ needs no correction.

If $L$ is indefinite, positivity can fail. For $L=\operatorname{diag}(1,-0.2)$ and $z=(1,1)^{T}$ one has $s=0.8$, and (\ref{eq:two}) gives $L'=-0.25\begin{pmatrix}1&-1\\-1&1\end{pmatrix}$, with the eigenvalue $-0.5$. The second law excludes such an $L$, and this is the place where the proof uses it.

In a magnetic field, reciprocity alone no longer makes $L$ symmetric, although in an isotropic friction model with a Lorentz force the matrix for transport along one axis stays symmetric. If $L$ is not symmetric, (\ref{eq:f0}) and (\ref{eq:Lp}) still hold for $s>0$, but $z^{T}L$ need not be the transpose of $Lz$. For the constructed example
\begin{equation}
L=\begin{pmatrix}2&1&-0.3\\-0.4&1&0.7\\0.5&-0.3&0.5\end{pmatrix},
\qquad z=\begin{pmatrix}2\\3\\-2\end{pmatrix},
\label{eq:nonrec}
\end{equation}
the Frobenius norm (the root of the sum of squared elements) of $L'-L'^{T}$ is 0.92 times that of $L'$. Positivity survives if the symmetric part of $L$ is positive semidefinite. Since $z^{T}J=0$,
\begin{equation}
g^{T}L'g=-J^{T}g=-J^{T}(g+zf_0)=X^{T}LX\ge0 .
\label{eq:general}
\end{equation}
The second law thus guarantees that $L'$ is positive semidefinite. Reciprocity guarantees that it is symmetric, and for three or more species symmetry can fail without it. Two species are an exception: $L'z=0$ and $z^{T}L'=0$ leave only a multiple of the symmetric matrix in (\ref{eq:two}), whether or not $L$ is symmetric.

\subsection{Example: a spinel layer between two oxides}

Consider MgAl$_2$O$_4$ growing between MgO at $x=0$ and Al$_2$O$_3$ at $x=\ell$, with $\ell=1000$ nm and $T=1673$ K. The mobile ions are Mg$^{2+}$, Al$^{3+}$ and O$^{2-}$, in this order, so $z=(2,3,-2)^{T}$. The rough diffusivities are $D=10^{-10}$, $10^{-13}$ and $10^{-14}$ cm$^2$/s. The diagonal mobilities are taken as $L_{ii}=c_iD_i/k_BT$, with $k_BT=0.144$ eV and $c_{\rm Mg}=1.505\times10^{22}$ cm$^{-3}$. The Mg--Al coupling $r=0.2$ is a chosen model parameter. In units of $10^{10}$ (eV\,cm\,s)$^{-1}$,
\begin{equation}
L=\begin{pmatrix}1044&9.34&0\\9.34&2.09&0\\0&0&0.418\end{pmatrix},
\quad
L'=\begin{pmatrix}4.78&-2.91&0.410\\-2.91&1.94&0.005\\0.410&0.005&0.418\end{pmatrix}.
\label{eq:numL}
\end{equation}
The correction is not small: it lowers the magnesium element by a factor of about 220 and reverses the sign of the Mg--Al element. The nonzero eigenvalues of $L'$ are 0.521 and 6.62 in the same units. The third is zero to rounding, as (\ref{eq:rank}) requires.

The driving force is the energy $G$ released per formula unit, roughly 0.35 eV. For stoichiometric spinel $\mu_{\rm MgO}+\mu_{\rm Al_2O_3}$ is fixed and lies $G$ below the sum for the pure oxides. Local equilibrium at $x=0$ sets $\mu_{\rm MgO}$ to its pure value, and at $x=\ell$ it does the same for $\mu_{\rm Al_2O_3}$. Across the layer $\mu_{\rm MgO}$ therefore falls by $G$ and $\mu_{\rm Al_2O_3}$ rises by $G$. These are two neutral combinations of three ions, which is all that $L'$ needs. Choosing $g_{\rm O}=0$ makes $g_{\rm Mg}=-G/\ell$ and $2g_{\rm Al}=G/\ell$:
\begin{equation}
g=(-3500,\ 1750,\ 0)^{T}\ \mbox{eV/cm}.
\label{eq:g}
\end{equation}

With this choice of $g$ and $f=0$, the fluxes $-Lg$ would be $3.638\times10^{16}$, $2.90\times10^{14}$ and $0$ cm$^{-2}$s$^{-1}$, a current density of 0.0118 A/cm$^2$. Aluminium would even move the wrong way, dragged by magnesium. With $s=4.309\times10^{13}$ (eV\,cm\,s)$^{-1}$, (\ref{eq:f0}) gives
\begin{equation}
f_0=\frac{2(3.638\times10^{16})+3(2.90\times10^{14})}{4.309\times10^{13}}
=1709\ \mbox{eV/cm},
\label{eq:numf}
\end{equation}
or 0.171 V across the layer. With $g_{\rm O}=0$, this is the voltage between oxygen electrodes at equal oxygen pressure. The relaxation time $\epsilon/\sigma$ is $1.0\times10^{-7}$ s for a relative permittivity of 8. The forces $g+zf_0$ become $-82$, $6876$ and $-3418$ eV/cm: in this convention the field nearly cancels the force on the fast ion and increases the forces on the slow ones. The fluxes are
\begin{equation}
J=(2.181,\ -1.359,\ 0.143)^{T}\times10^{14}\ \mbox{cm}^{-2}\mbox{s}^{-1},
\label{eq:numJ}
\end{equation}
and $2(2.181)-3(1.359)-2(0.143)=0$ within rounding. The dissipation drops from 20.3 W/cm$^3$ at $f=0$ to 0.160 W/cm$^3$, in accord with (\ref{eq:min}). Had the convention been $g_{\rm Mg}=0$, obtained by adding $1750\,z$ to (\ref{eq:g}), $f_0$ would be $-41$ eV/cm with the same fluxes. Even the sign of the internal field depends on the convention, and so do the fluxes and the dissipation quoted for $f=0$.

Spinel forms at both interfaces. A formula unit formed at the MgO side takes two arriving Al ions, and one formed at the Al$_2$O$_3$ side takes one arriving Mg ion. The layer thus grows at
\begin{equation}
\frac{d\ell}{dt}=\frac{J_{\rm Mg}-J_{\rm Al}/2}{c_{\rm Mg}}
=\frac{(2.181+0.680)\times10^{14}}{1.505\times10^{22}}\ \frac{\mbox{cm}}{\mbox{s}}
=0.19\ \mbox{nm/s}.
\label{eq:rate}
\end{equation}
Since $g\propto1/\ell$, the rate is $k/\ell$ with $k=1.9\times10^{-12}$ cm$^2$/s, and $\ell^{2}=\ell_0^{2}+2kt$. Growth from 1000 to 10000 nm takes about 72 h in this model.

Zero ionic current is also the oxygen balance of a sealed layer. Let $N=-J_{\rm Al}/2$ be the rate of spinel formation at the MgO side, per area, and $m$ the rate at which MgO is consumed there. Magnesium balance gives $m=N+J_{\rm Mg}$, and oxygen balance gives $m=4N+J_{\rm O}$. Subtracting, $J_{\rm Mg}=3N+J_{\rm O}$, which is $2J_{\rm Mg}+3J_{\rm Al}-2J_{\rm O}=0$.

\subsection{The model beside a real layer}

The diffusivities are order-of-magnitude values, and $k$ inherits this uncertainty, mainly through $D_{\rm Al}$. Three further assumptions can each move the growth rate by a factor of two or more. The first is the absence of electrons. If oxygen gas reaches both interfaces at equal pressure, and electrons carry a conductivity of 1\% of the ionic one, the theorem applies to four carriers and the rate rises by a factor of 2.2. The field changes by just 1\%, from 1709 to 1692 V/cm, but the small force left on magnesium grows from 82 to about 116 eV/cm. In a sealed layer the oxygen balance forbids this: the electronic current must vanish separately, and the three-ion result stands if electrons and ions are not cross-coupled. The second assumption is the absence of grain boundaries. Boundaries 1 nm wide along the flux, around square columnar grains of 1000 nm, fill a fraction 0.002 of the area. If all ions are $10^{3}$ times more mobile there, the rate rises by a factor of $0.998+2=3.0$. The third assumption is local equilibrium at both interfaces. Suppose that the interface reactions use up part of $G$, at a rate proportional to that part, and that they alone would limit growth to 0.19 nm/s. The growth rate at 1000 nm is then halved. The conductivity and mobility ratios and this interface rate are assumed, not measured. The model also keeps the spinel stoichiometric, whereas real spinel can take up excess Al$_2$O$_3$ at this temperature, which changes both driving forces and mobilities.

The other effects estimated here are smaller. A tenfold variation of the aluminium mobility across the layer, about an unchanged geometric mean and at fixed $r$, multiplies the rate by 0.82 if all three fluxes are held uniform, which keeps $\mu_{\rm MgO}+\mu_{\rm Al_2O_3}$ fixed only on average over the layer. If that sum is fixed at every point, only $J_{\rm Mg}-J_{\rm Al}/2$ is uniform, spinel is also created or removed inside the layer, and the factor is 0.84. Changing $r$ from 0.2 to 0 or to $-0.2$ multiplies it by 1.07 or 1.06. The oxygen flux is small, so (\ref{eq:two}), applied to magnesium and aluminium, explains why both changes raise it: the fluxes scale as $\det L/s\propto(1-r^{2})/s$. Setting $r=0$ raises $1-r^{2}$ by 4\% and lowers $s$ by 3\%, while $r=-0.2$ leaves $1-r^{2}$ unchanged and lowers $s$ by 5\%. For hops of 0.3 nm over symmetric barriers, the relative error of the linear flux law is about $10^{-7}$. The net charge needed to sustain a field of 1709 V/cm, the value found with $g_{\rm O}=0$, is, if spread over the layer thickness, of order $10^{14}$ elementary charges per cm$^3$, far below the ion concentrations. With $10^{18}$ cm$^{-3}$ singly charged defects of each sign, the screening length is 5.6 nm, so a layer up to some tens of nanometres thick would need a treatment of space charge. The full set of values is in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
random matrices tested: 100
lowest eigenvalue / norm of L, random cases: -3.3e-16
relative asymmetry, nonreciprocal case: 0.9164
lowest eigenvalue, indefinite L = diag(1,-0.2), z=(1,1): -0.5
Order of species: Mg2+, Al3+, O2-; x runs from MgO to Al2O3
temperature: 1673 K
kT: 0.1442 eV
reaction energy G: 0.35 eV per formula unit
layer thickness: 1000 nm
lattice parameter: 0.81 nm
relative permittivity: 8
diffusivities: 1e-10, 1e-13, 1e-14 cm2/s
concentrations: 1.505e+22, 3.011e+22, 6.021e+22 1/cm3
normalized Mg-Al cross coefficient: 0.2
gradients g: -3500, 1750, 0 eV/cm
L row 1: 1.044e+13, 9.339e+10, 0 1/(eV cm s)
L row 2: 9.339e+10, 2.088e+10, 0 1/(eV cm s)
L row 3: 0, 0, 4.177e+09 1/(eV cm s)
L' row 1: 4.777e+10, -2.911e+10, 4.102e+09 1/(eV cm s)
L' row 2: -2.911e+10, 1.944e+10, 4.835e+07 1/(eV cm s)
L' row 3: 4.102e+09, 4.835e+07, 4.175e+09 1/(eV cm s)
eigenvalues of L: 4.177e+09, 2.005e+10, 1.044e+13 1/(eV cm s)
nonzero eigenvalues of L': 5.213e+09, 6.617e+10 1/(eV cm s)
zero eigenvalue of L' / largest of L: -1.2e-17
z^T L z: 4.309e+13 1/(eV cm s)
ionic conductivity: 6.904e-06 S/cm
potential gradient p: 1709 V/cm
field strength: 0.001709 MV/cm
potential difference across layer: 0.1709 V
p with the split that makes g_Mg zero: -41.2 V/cm
total forces g + z e p: -82.4, 6876, -3418 eV/cm
fluxes without field: 3.638e+16, 2.903e+14, 0 1/(cm2 s)
current density without field: 0.0118 A/cm2
fluxes at zero current: 2.181e+14, -1.359e+14, 1.427e+13 1/(cm2 s)
dissipation without field: 20.32 W/cm3
dissipation at zero current: 0.1604 W/cm3
growth rate: 0.19 nm/s
parabolic constant k: 1.9e-12 cm2/s
time from 1000 nm to 10000 nm: 72.35 h
field relaxation time: 1.026e-07 s
electronic / ionic conductivity assumed: 0.01
growth factor, electronic leak with O2 access: 2.244
potential gradient with that leak: 1692 V/cm
growth factor, cross coefficient 0: 1.068
growth factor, cross coefficient reversed: 1.056
growth factor, Al mobility varying tenfold: 0.8227
boundary width, grain size: 1, 1000 nm
boundary / bulk mobility assumed: 1000
growth factor, grain boundaries: 2.998
hop length assumed: 0.3 nm
relative error of linear hopping law: 8.5e-08
charge density needed for field: 7.555e+13 1/cm3
charged defects of each sign assumed: 1e+18 1/cm3
screening length: 5.645 nm
\end{verbatim}
